# How a curved antiphase boundary moves: the Allen–Cahn law

## 1. Premises

Model a p(2×1) oxygen overlayer on W(110) at half coverage, with one orientation of the doubled period. Number the adsorption rows $j$ along the doubled direction and write their occupancies as

$$c_j=\tfrac12\left[1+(-1)^j\eta\right].$$

The values $\eta=+1$ and $\eta=-1$ are the two perfectly ordered variants. They differ by a shift of one row, and the line between them is an antiphase boundary. Two neighbouring rows with the same $\eta$ have mean occupancy 1/2 whatever $\eta$ is, so $\eta$ is treated as a non-conserved field.

The model rests on these premises:

1. The free energy is $F=\int\left[f(\eta)+\kappa|\nabla\eta|^2\right]dA$, with constant, isotropic $\kappa>0$.
2. The function $f$ is smooth and even, because a one-row shift reverses $\eta$ and leaves the substrate unchanged. It has minima at $\pm\eta_0$ with $f(\pm\eta_0)=0$ and $f''(\pm\eta_0)>0$, and it is positive between them.
3. The field relaxes down the free-energy gradient, $\partial\eta/\partial t=-\alpha\,\delta F/\delta\eta$, with constant $\alpha>0$ and no noise.
4. The boundary is gently curved: its width is a small fraction $\varepsilon$ of the length over which its geometry varies. It has already settled into its local profile.

In two dimensions $f$ is an energy per area and $\kappa$ an energy, so $\alpha\kappa$ has the unit of a diffusion coefficient.

## 2. The equation of motion

**Predict:** what does the gradient term contribute to $\delta F/\delta\eta$?

Change $\eta$ by a small $\delta\eta$. To first order,

$$\delta F=\int\left[f'(\eta)\,\delta\eta+2\kappa\nabla\eta\cdot\nabla\delta\eta\right]dA=\int\left[f'(\eta)-2\kappa\nabla^2\eta\right]\delta\eta\,dA.$$

The second form follows by integration by parts. The edge term vanishes for periodic edges or for zero normal gradient of $\eta$ there. Hence

$$\frac{\partial\eta}{\partial t}=-\alpha\left[f'(\eta)-2\kappa\nabla^2\eta\right].$$

## 3. The flat boundary

Let $g$ be the distance from a straight boundary, and let $q(g)$ be the stationary profile running from $-\eta_0$ at $g\to-\infty$ to $+\eta_0$ at $g\to+\infty$. It obeys

$$f'(q)=2\kappa q''.$$

**Predict:** which multiplier makes both sides total derivatives?

Multiply by $q'$ and integrate from $-\infty$, where $f$ and $q'$ vanish:

$$f(q)=\kappa q'^2.$$

The excess free energy per boundary length is therefore

$$\sigma=\int_{-\infty}^{\infty}\left[f(q)+\kappa q'^2\right]dg=2\kappa\int_{-\infty}^{\infty}q'^2\,dg.$$

A straight boundary is stationary, so any motion must come from curvature.

## 4. The curved boundary

Now let $g$ be the signed distance from a curved boundary, negative inside the chosen domain and positive outside. Then $|\nabla g|=1$, and $\nabla g$ on the boundary is the outward normal. Its divergence is the sum of the principal curvatures, $K=\nabla^2g$, counted positive when the centre of curvature lies on the domain's side. In three dimensions $K=K_1+K_2$; in the overlayer there is a single curvature.

Let $V$ be the outward normal velocity. When the boundary moves outward, the signed distance of a fixed nearby point falls, so $\partial g/\partial t=-V$.

**Predict:** for a field that depends on $g$ alone, what does the Laplacian contain besides $q''$?

The chain rule gives

$$\nabla^2q(g)=q''|\nabla g|^2+q'\nabla^2g=q''+Kq'.$$

Write $\eta=q(g)+\eta_1$, where $\eta_1$ is of order $\varepsilon$ and vanishes far from the boundary on both sides. Since a flat boundary is at rest, $V$ is also of order $\varepsilon$. Derivatives of $\eta_1$ along the boundary, and its time derivative at fixed $g$, are of higher order because they arise from slowly varying geometry. The variation of $\nabla^2g$ across the profile is of higher order too.

The zeroth-order terms cancel by the flat-profile equation. The first-order terms are

$$-Vq'=-\alpha\left[f''(q)\eta_1-2\kappa\eta_1''-2\kappa Kq'\right],$$

or, rearranged,

$$\alpha\left[2\kappa\eta_1''-f''(q)\eta_1\right]=-(V+2\alpha\kappa K)\,q'.$$

**Predict:** how can $V$ be found without solving for $\eta_1$?

Multiply by $q'$ and integrate over $g$. Two integrations by parts move the derivatives from $\eta_1$ to $q'$:

$$\int q'\left[2\kappa\eta_1''-f''(q)\eta_1\right]dg=\int\eta_1\left[2\kappa q'''-f''(q)q'\right]dg=0.$$

The last bracket is zero because it is the derivative of $2\kappa q''-f'(q)=0$. What remains is

$$(V+2\alpha\kappa K)\int q'^2\,dg=0.$$

The integral is positive, so

$$\boxed{V=-2\alpha\kappa K}$$

The minus sign means motion towards the centre of curvature, at speed $v=2\alpha\kappa|K|$. In three dimensions, where both curvatures are positive, $v=2\alpha\kappa(K_1+K_2)$.

## 5. Where did the boundary energy go?

**Predict:** if $f$ is doubled at fixed $\alpha$ and $\kappa$, does the boundary move faster?

The leading-order speed contains neither $f$ nor $\sigma$, so it does not change. To see the cancellation, write $v=M\sigma|K|$, with $\sigma|K|$ as the driving force per boundary length. Then

$$M=\frac{2\alpha\kappa}{\sigma}=\frac{\alpha}{\int q'^2\,dg}.$$

A larger $\sigma$ at fixed $\alpha$ and $\kappa$ raises the driving force and lowers the mobility $M$ by the same factor.

## 6. One shrinking domain

A circular or spherical domain in $d=2$ or $3$ dimensions has $K=(d-1)/R$. Therefore

$$\frac{dR}{dt}=-\frac{2(d-1)\alpha\kappa}{R},\qquad \frac{d(R^2)}{dt}=-4(d-1)\alpha\kappa,$$

and integration from $R(0)=R_0$ gives

$$R^2=R_0^2-4(d-1)\alpha\kappa t.$$

This holds while $R$ is much larger than the boundary width. For the overlayer, $R^2=R_0^2-4\alpha\kappa t$. Extrapolated to $R=0$, it gives the nominal lifetime $t_0=R_0^2/(4\alpha\kappa)$.

## 7. A whole pattern of domains

Let $S$ be the boundary length per surface area. An arc element $ds$ with radius of curvature $1/K$ that moves outward by $V\,dt$ changes its length by $KV\,dt\,ds$. A variation of $V$ along the arc tilts the element, which changes its length only at second order in $dt$.

**Predict:** what power of $K$ controls the loss of boundary?

Insert $V=-2\alpha\kappa K$ and sum over all boundaries:

$$\frac{dS}{dt}=-2\alpha\kappa\langle K^2\rangle S,$$

where the average is weighted by length. This assumes that boundary length changes through curvature-driven motion alone.

One more premise closes the equation: the pattern is self-similar, meaning that its statistics at different times differ by a change of length scale. Since $S$ is an inverse length, $\langle K^2\rangle=bS^2$ with a constant, dimensionless $b>0$. Then

$$\frac{dS}{dt}=-2b\alpha\kappa S^3,\qquad S^{-2}-S_0^{-2}=4b\alpha\kappa t.$$

Define the domain scale as $L=1/S$. It follows that

$$L^2=L_0^2+4b\alpha\kappa t,$$

and $L$ grows as $t^{1/2}$ once $4b\alpha\kappa t\gg L_0^2$. In three dimensions the same steps apply with $S$ as boundary area per volume and $K=K_1+K_2$.

## 8. Numerical illustration: one oxygen domain

Choose the model function $f=h(1-\eta^2)^2$, for which $\eta_0=1$. Substitution in $f(q)=\kappa q'^2$ gives

$$q=\tanh(g/w),\qquad w=\sqrt{\kappa/h},\qquad \sigma=\tfrac83\sqrt{\kappa h}.$$

The last result uses $\int q'^2\,dg=4/(3w)$.

The assumed parameters of the model overlayer are $\kappa=$ 20 meV, $h=$ 20 meV/nm² and $\alpha=$ 0.025 nm²/(meV s). They give $w=$ 1.00 nm, $\sigma=$ 53.3 meV/nm and $\alpha\kappa=$ 0.500 nm²/s.

Consider a circular domain of one variant, with initial radius 20 nm, surrounded by the other variant.

- **Initial speed:** $2\alpha\kappa/R_0=$ 0.0500 nm/s, directed inward.
- **Nominal lifetime:** $t_0=R_0^2/(4\alpha\kappa)=$ 200 s.

**Predict:** after 100 s, half the nominal lifetime, has the radius halved?

No. The area $\pi R^2$ falls linearly in time, so it is the area that has halved. The radius is

$$R=\sqrt{R_0^2-4\alpha\kappa t}=\text{14.1 nm}.$$

This is still more than ten times $w$. Doubling $h$ would raise $\sigma$ to 75.4 meV/nm, while the leading-order speed at each radius, and hence this shrinkage curve, would stay the same.